# Roughness-limited mobility of isotropic carriers with two in-plane correlation lengths: test program

```python
"""
Result under test: roughness-limited mobility of isotropic-mass 2D carriers when
the interface height has correlation lengths Lx and Ly along x and y.
Height correlation: delta^2 exp(-x^2/Lx^2 - y^2/Ly^2).
On each energy circle tau_i = (1/2) [inverse of C_i]_11, where C_i is the
collision matrix in odd cosines (i = x) or odd sines (i = y), written with
modified Bessel functions. Keeping only C_11 gives a closed approximation.
The other side of the tests solves the Boltzmann equation on an angular grid.
Symbols: m in-plane mass, gv valleys, n sheet density, F mean normal field,
coupling(q) screened energy per unit height, b Fang-Howard parameter.
Atomic units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, ive

pc = sc.physical_constants
HA = pc["Hartree energy in eV"][0]
A0 = pc["Bohr radius"][0]
T_AU = pc["atomic unit of time"][0]
F_AU = pc["atomic unit of electric field"][0]
NM = 1e-9 / A0
MOB = sc.e * T_AU / sc.m_e * 1e4          # atomic unit of mobility in cm2/Vs
PS = T_AU * 1e12
MVCM = F_AU / 1e8

# Rough typical inputs: electrons in a Si(100) inversion layer under oxide
m, mz, gv = 0.19, 0.916, 2
eps_s, eps_ox = 11.7, 3.9
temperature = 300.0
n = 8e16 * A0**2
n_dep = 2.5e16 * A0**2
delta, Lx, Ly = 0.4 * NM, 1.5 * NM, 3.0 * NM

kT = sc.k * temperature / sc.e / HA
kappa = (eps_s + eps_ox) / 2
image = (eps_s - eps_ox) / (eps_s + eps_ox)
F = 4 * np.pi * (n_dep + n / 2) / eps_s
b = (12 * mz * F) ** (1 / 3)
mu_chem = kT * np.log(np.expm1(n * np.pi / (gv * m * kT)))


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def occupation(energy):
    return expit((mu_chem - energy) / kT)


U_NODE, U_WEIGHT = gauss(0, np.pi / 2, 40)


def polarization(q):
    k = np.asarray(q)[..., None] * np.sin(U_NODE) / 2
    return gv * m / np.pi * (occupation(k**2 / (2 * m))
                             @ (U_WEIGHT * np.sin(U_NODE)))


def form_factor(q):
    direct = b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q) ** 3)
    return kappa / eps_s * (direct + image * (b / (b + q)) ** 6)


def screened(q, bare):
    return bare * q / (q + 2 * np.pi / kappa * polarization(q) * form_factor(q))


def coupling(q):
    return screened(q, F)


def coupling_moving(q):
    """Adds the moving dielectric boundary and the displaced electron cloud,
    but not the carrier's own image term at that boundary."""
    t = (b / (b + q)) ** 3
    extra = image * ((n_dep + n) * t - n * t**2 / 2)
    return screened(q, F + 4 * np.pi / eps_s * extra)


def unit_coupling(q):
    return np.ones_like(q)


def gaussian_spectrum(qx, qy, d, lx, ly):
    return np.pi * d**2 * lx * ly * np.exp(-((qx * lx)**2 + (qy * ly)**2) / 4)


def exponential_spectrum(qx, qy, d, lx, ly):
    return 2*np.pi*d**2*lx*ly / (1 + (qx * lx)**2 + (qy * ly)**2) ** 1.5


def harmonic_times(k, lx, ly, d=delta, mass=m, V=coupling, extra=0.0,
                   size=12, nodes=240):
    """Returns tau_x, tau_y and their one-harmonic approximations."""
    alpha, weight = gauss(0, 2 * np.pi, nodes)
    s = np.sin(alpha / 2)
    A = k**2 * (lx**2 + ly**2) / 2
    B = k**2 * (ly**2 - lx**2) / 2
    w = weight / (2 * np.pi) * mass * np.pi * d**2 * lx * ly * V(2 * k * s)**2
    w = w * np.exp(-(A - abs(B)) * s**2)
    bessel = [(-1)**p * ive(p, B * s**2) for p in range(2 * size)]
    odd = 2 * np.arange(size) + 1
    sines = np.sin(np.outer(odd, alpha / 2))
    full, single = [], []
    for sign in (-1, 1):
        C = np.zeros((size, size))
        for i in range(size):
            for j in range(i, size):
                mix = bessel[j - i] + sign * bessel[i + j + 1]
                C[i, j] = C[j, i] = np.sum(w * sines[i] * sines[j] * mix)
        C += 0.5 * extra * np.eye(size)
        full.append(0.5 * np.linalg.inv(C)[0, 0])
        single.append(0.5 / C[0, 0])
    return np.array(full + single)


def grid_solution(k, lx, ly, d=delta, mass=m, V=coupling, extra=0.0,
                  spectrum=gaussian_spectrum, count=72):
    """Boltzmann equation on an angular grid, from the definition."""
    th = 2 * np.pi * np.arange(count) / count
    c, s = np.cos(th), np.sin(th)
    qx, qy = k * (c[None] - c[:, None]), k * (s[None] - s[:, None])
    w = mass * V(np.hypot(qx, qy))**2 * spectrum(qx, qy, d, lx, ly)
    w = (w + extra) / count
    loss = np.diag(w.sum(1)) - w
    scale = np.trace(loss) / count
    v = k / mass * np.column_stack([c, s])
    path = np.linalg.solve(loss + scale * np.ones_like(w) / count, v)
    tau = 2 * np.mean(v * path, axis=0) / (k / mass)**2
    angle_rate = np.sum(w * (1 - np.cos(th[None] - th[:, None])), axis=1)
    shortcut = np.array([2*np.mean(c**2/angle_rate), 2*np.mean(s**2/angle_rate)])
    return tau, shortcut, v, path, w.sum(1).mean()


E_MAX = max(mu_chem, 0) + 20 * kT


def mobility(lx, ly, V=coupling, extra=0.0):
    energy, weight = gauss(0, E_MAX, 50)
    f = occupation(energy)
    tau = np.array([harmonic_times(np.sqrt(2 * m * e), lx, ly, V=V, extra=extra)
                    for e in energy])
    top = (weight * energy * f * (1 - f) / kT) @ tau
    return top / (m * n * np.pi / (gv * m))


def grid_mobility(lx, ly, spectrum=gaussian_spectrum):
    """Current and density summed over k space, grid solution at each k."""
    ks, weight = gauss(0, np.sqrt(2 * m * E_MAX), 50)
    current, density = np.zeros(2), 0.0
    for k, wk in zip(ks, weight):
        h = 1e-4 * k
        slope = (occupation((k+h)**2/(2*m)) - occupation((k-h)**2/(2*m))) / (2*h)
        _, _, v, path, _ = grid_solution(k, lx, ly, spectrum=spectrum)
        current += wk * k * (-slope * m / k) * np.mean(v * path, axis=0)
        density += wk * k * occupation(k**2 / (2 * m))
    return current / density


# --- roughness spectra against a numerical Fourier transform
step = 0.03
g = (np.arange(1200) - 599.5) * step
X, Y = np.meshgrid(g, g, indexing="ij")
lx_t, ly_t, qx_t, qy_t = 0.8, 1.3, 0.9, 0.6
r2 = (X / lx_t)**2 + (Y / ly_t)**2
phase = np.cos(qx_t * X + qy_t * Y) * step**2
for corr, spec in ((np.exp(-r2), gaussian_spectrum),
                   (np.exp(-np.sqrt(r2)), exponential_spectrum)):
    ref = spec(qx_t, qy_t, 1.0, lx_t, ly_t)
    assert abs(np.sum(corr * phase) / ref - 1) < 3e-3   # cusp on a finite grid

# --- golden rule: sum over box states with a narrow Gaussian for the delta
k0 = np.sqrt(2 * m * mu_chem)
dk = 3 * k0 / 1200
g = (np.arange(1200) - 599.5) * dk
KX, KY = np.meshgrid(g, g, indexing="ij")
e0 = k0**2 / (2 * m)
width = 0.02 * e0
line = np.exp(-((KX**2 + KY**2) / (2*m) - e0)**2 / (2*width**2))
line /= width * np.sqrt(2 * np.pi)
box_sum = 2*np.pi * np.sum(F**2 * gaussian_spectrum(KX - k0, KY, delta, Lx, Ly)
                           * line) * dk**2 / (4 * np.pi**2)
th = 2 * np.pi * np.arange(400) / 400
ring = m * np.mean(F**2 * gaussian_spectrum(k0*np.cos(th) - k0, k0*np.sin(th),
                                            delta, Lx, Ly))
assert abs(box_sum / ring - 1) < 5e-3                   # finite line width

# --- hard wall: squared slope at the wall, over 2 mz, equals the mean force
h = 0.1
z = h * np.arange(1, 3001)
V0, z0 = 0.05, 60.0
pot = V0 * (1 - np.exp(-z / z0))
_, vec = eigh_tridiagonal(1/(mz*h*h) + pot, np.full(z.size-1, -0.5/(mz*h*h)),
                          select="i", select_range=(0, 0))
zeta = vec[:, 0] / np.sqrt(h)
mean_force = h * np.sum(zeta**2 * V0 / z0 * np.exp(-z / z0))
assert abs((zeta[0] / h)**2 / (2 * mz) / mean_force - 1) < 1e-3

# --- Fang-Howard parameter from a numerical minimum of the energy
zq, wq = gauss(0, 40 / b, 200)


def trial_energy(beta):
    amp = np.sqrt(beta**3 / 2) * np.exp(-beta * zq / 2)
    return wq @ ((amp * (1 - beta*zq/2))**2 / (2*mz) + F * zq * (amp * zq)**2)


best = minimize_scalar(trial_energy, bounds=(0.5*b, 2*b), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x / b - 1) < 1e-3

# --- polarization from its definition, on a symmetric grid in k
q_t = 1.3 * k0
dk = 0.4 / 800
g = (np.arange(800) - 399.5) * dk
KX, KY = np.meshgrid(g, g, indexing="ij")
f_minus = occupation(((KX - q_t/2)**2 + KY**2) / (2*m))
f_plus = occupation(((KX + q_t/2)**2 + KY**2) / (2*m))
ref = 2*gv*np.sum((f_minus - f_plus) / (KX*q_t/m)) * dk**2 / (4*np.pi**2)
assert abs(polarization(q_t) / ref - 1) < 1e-3

# --- Coulomb form factor and displaced-cloud term by double quadrature
hz = 25 / b / 900
z = (np.arange(900) + 0.5) * hz
rho = b**3 * z**2 * np.exp(-b * z) / 2 * hz


def cloud_interaction(shift):
    kernel = np.exp(-q_t * np.abs(z[:, None] - z[None] - shift))
    kernel += image * np.exp(-q_t * (z[:, None] + z[None] + shift))
    return 2 * np.pi / (eps_s * q_t) * (rho @ kernel @ rho)


assert abs(cloud_interaction(0)*kappa*q_t/(2*np.pi)/form_factor(q_t) - 1) < 2e-3
sh = 0.05 / b
moved = n * (cloud_interaction(sh) - cloud_interaction(-sh)) / (2 * sh)
formula = -2 * np.pi * n / eps_s * image * (b / (b + q_t))**6
assert abs(moved / formula - 1) < 5e-3
assert abs(np.sum(rho**2) / hz / (3 * b / 16) - 1) < 1e-3

# --- corrugated dielectric boundary solved without expansion in its height
amp, modes = 0.02, 6
x = np.linspace(0, np.pi, 60)
zb, nx = amp * np.cos(x), amp * np.sin(x)
rows_v, rows_d = [np.ones_like(x)], [np.zeros_like(x)]
for side, eps in ((-1, eps_s), (1, eps_ox)):
    for p in range(1, modes + 1):
        wave = np.exp(side * p * zb)
        rows_v.append(-side * wave * np.cos(p * x))
        rows_d.append(-side * eps * p * wave * (side*np.cos(p*x) - nx*np.sin(p*x)))
matrix = np.vstack([np.array(rows_v).T, np.array(rows_d).T])
rhs = np.concatenate([zb * (1/eps_ox - 1/eps_s), np.zeros_like(x)])
answer = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
assert abs(answer[1] / amp / (image / eps_s) - 1) < 5e-3

# --- harmonic matrix against the angular grid
for lx_t, ly_t, extra in ((1.0, 2.5, 0.0), (3.0, 1.2, 0.0), (1.0, 2.5, 0.7)):
    kw = dict(d=1.0, mass=1.0, V=unit_coupling, extra=extra)
    tau_h = harmonic_times(1.0, lx_t, ly_t, **kw)
    tau_g = grid_solution(1.0, lx_t, ly_t, count=120, **kw)[0]
    assert np.allclose(tau_h[:2], tau_g, rtol=1e-6)
    assert np.all(tau_h[:2] >= tau_h[2:])

plain = dict(d=1.0, mass=1.0, V=unit_coupling)
# --- one-harmonic error is of second order in the anisotropy
gaps = []
for d2 in (0.4, 0.2):
    t = harmonic_times(1.0, np.sqrt(4 - d2), np.sqrt(4 + d2), **plain)
    gaps.append(np.sum(t[:2] / t[2:] - 1))
assert abs(gaps[0] / gaps[1] - 4) < 0.2

# --- short correlation lengths
t, sc_t = grid_solution(1.0, 0.05, 0.10, **plain)[:2]
diff = 0.10**2 - 0.05**2
assert abs((t[1] / t[0] - 1) / (3 * diff / 8) - 1) < 0.03
assert abs((sc_t[1] / sc_t[0] - 1) / (diff / 4) - 1) < 0.03

# --- long correlation lengths: diffusion in angle
th = 2 * np.pi * np.arange(2000) / 2000


def diffusion_times(lx, ly):
    gth = (lx * np.sin(th))**2 + (ly * np.cos(th))**2
    D = np.pi * lx * ly * gth**-1.5 / np.sqrt(np.pi)
    sin2, cos2 = np.sin(th)**2, np.cos(th)**2
    return np.array([2*np.mean(sin2/D), 2*np.mean(cos2/D),
                     0.5/np.mean(D*sin2), 0.5/np.mean(D*cos2)])


errors = []
for scale in (15.0, 30.0):
    t = harmonic_times(1.0, scale, 2 * scale, nodes=800, **plain)
    errors.append(np.max(np.abs(t / diffusion_times(scale, 2*scale) - 1)))
assert errors[1] < 0.02 and errors[1] < 0.5 * errors[0]
t, sc_t = grid_solution(1.0, 15.0, 30.0, count=720, **plain)[:2]
assert t[1] > t[0] and sc_t[1] < sc_t[0]
assert np.allclose(sc_t, t[::-1], rtol=0.05)            # x and y exchanged
limit = diffusion_times(1.0, 2.0)

# --- worked example and its independent check
main = mobility(Lx, Ly)
check = grid_mobility(Lx, Ly)
assert np.allclose(main[:2], check, rtol=2e-3)
tau0 = harmonic_times(k0, Lx, Ly)
grid0 = grid_solution(k0, Lx, Ly, count=120)
assert np.allclose(tau0[:2], grid0[0], rtol=1e-3)

bare = mobility(Lx, Ly, V=lambda q: F * np.ones_like(q))
moving = mobility(Lx, Ly, V=coupling_moving)
expo = grid_mobility(Lx, Ly, exponential_spectrum)

# Acoustic phonons: rough deformation potential, density and sound speed
def_pot, mass_density, sound = 12.0, 2330.0, 9000.0
stiffness = mass_density * sound**2 / (HA * sc.e / A0**3)
rate_ac = m * (def_pot / HA)**2 * kT / stiffness * 3 * b / 16
with_ac = mobility(Lx, Ly, extra=rate_ac)


def well_levels(mass):
    h = 0.5
    zz = h * np.arange(1, 1601)
    return eigh_tridiagonal(1/(mass*h*h) + F*zz,
                            np.full(zz.size-1, -0.5/(mass*h*h)),
                            eigvals_only=True, select="i", select_range=(0, 3))


low, primed = well_levels(mz), well_levels(m)
levels = np.concatenate([low, primed])
dos = np.array([gv * m] * 4 + [4 * np.sqrt(m * mz)] * 4) / np.pi


def filling(level):
    return dos * kT * np.logaddexp(0, (level - levels) / kT)


fermi = brentq(lambda x: np.sum(filling(x)) - n, levels.min() - 1, levels.min() + 1)
share = filling(fermi) / n
en, we = gauss(0, E_MAX, 80)
mean_energy = (we @ (en * occupation(en))) / (we @ occupation(en)) * HA
nonparabolic = 0.5                                       # rough, per eV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("in-plane mass", m, "electron masses")
show("normal mass", mz, "electron masses")
show("valley degeneracy", gv)
show("permittivity of silicon", eps_s)
show("permittivity of oxide", eps_ox)
show("temperature", temperature, "K")
show("electron density", n / A0**2 / 1e4, "cm^-2")
show("depletion density", n_dep / A0**2 / 1e4, "cm^-2")
show("rms roughness", delta / NM, "nm")
show("Lx", Lx / NM, "nm")
show("Ly", Ly / NM, "nm")
show("mean normal field F", F * MVCM, "MV/cm")
show("F times rms roughness", F * delta * HA, "eV")
show("Fang-Howard b", b * NM, "nm^-1")
show("thermal energy", kT * HA, "eV")
show("chemical potential above subband", mu_chem * HA, "eV")
show("k at that energy", k0 * NM, "nm^-1")
show("A at that energy", k0**2 * (Lx**2 + Ly**2) / 2)
show("B at that energy", k0**2 * (Ly**2 - Lx**2) / 2)
show("dielectric function at q = k", F / coupling(k0))
print(f"tau x, y at that energy: {tau0[0]*PS:.4f}, {tau0[1]*PS:.4f} ps")
print(f"one-harmonic tau x, y: {tau0[2]*PS:.4f}, {tau0[3]*PS:.4f} ps")
print(f"shortcut tau x, y: {grid0[1][0]*PS:.4f}, {grid0[1][1]*PS:.4f} ps")


def pair(label, mob):
    print(f"{label}: {mob[0]*MOB:.1f}, {mob[1]*MOB:.1f} cm2/Vs,"
          f" y/x {mob[1]/mob[0]:.4f}")


pair("MOBILITY x, y", main)
print(f"same in atomic units: {main[0]:.5g}, {main[1]:.5g}")
pair("one-harmonic mobility x, y", main[2:])
pair("k-space grid check x, y", check)
pair("without screening x, y", bare)
for length in (1.5, 2.0, 4.0, 6.0):
    pair(f"Ly = {length} nm, x, y", mobility(Lx, length * NM))
print(f"long-length limit, constant coupling, Ly = 2 Lx: y/x {limit[1]/limit[0]:.4f}")
print(f"same limit, one harmonic: y/x {limit[3]/limit[2]:.4f}")
print(f"same limit, shortcut: y/x {limit[0]/limit[1]:.4f}")
pair("with moving dielectric and cloud x, y", moving)
pair("exponential correlation x, y", expo)
show("deformation potential, rough", def_pot, "eV")
show("mass density, rough", mass_density, "kg/m3")
show("sound speed, rough", sound, "m/s")
show("acoustic-phonon mobility alone", MOB / (m * rate_ac), "cm2/Vs")
pair("roughness plus acoustic phonons x, y", with_ac)
show("second subband above first, uniform-field well", (low[1] - low[0]) * HA, "eV")
show("primed ladder above first, uniform-field well", (primed[0] - low[0]) * HA, "eV")
show("electrons outside lowest subband, uniform-field well (low estimate)", 100 * (1 - share[0]), "%", 3)
show("mean in-plane kinetic energy", mean_energy, "eV")
show("nonparabolicity, rough", nonparabolic, "eV^-1")
show("mass rise from in-plane energy alone, without confinement", 200 * nonparabolic * mean_energy, "%", 3)
show("level broadening hbar/tau_out", grid0[4] * HA, "eV")
show("oxide field", 4*np.pi*(n + n_dep)/eps_ox * MVCM, "MV/cm")
print("finished without a failed check")
```

Printed output:

```
in-plane mass: 0.19 electron masses
normal mass: 0.916 electron masses
valley degeneracy: 2
permittivity of silicon: 11.7
permittivity of oxide: 3.9
temperature: 300 K
electron density: 8e+12 cm^-2
depletion density: 2.5e+12 cm^-2
rms roughness: 0.4 nm
Lx: 1.5 nm
Ly: 3 nm
mean normal field F: 1.005 MV/cm
F times rms roughness: 0.04021 eV
Fang-Howard b: 2.439 nm^-1
thermal energy: 0.02585 eV
chemical potential above subband: 0.04643 eV
k at that energy: 0.4812 nm^-1
A at that energy: 1.302
B at that energy: 0.7814
dielectric function at q = k: 2.854
tau x, y at that energy: 0.0689, 0.1246 ps
one-harmonic tau x, y: 0.0678, 0.1231 ps
shortcut tau x, y: 0.0759, 0.1137 ps
MOBILITY x, y: 729.2, 1906.1 cm2/Vs, y/x 2.6138
same in atomic units: 17141, 44803
one-harmonic mobility x, y: 719.6, 1876.7 cm2/Vs, y/x 2.6079
k-space grid check x, y: 729.2, 1906.1 cm2/Vs, y/x 2.6138
without screening x, y: 317.6, 748.1 cm2/Vs, y/x 2.3558
Ly = 1.5 nm, x, y: 986.5, 986.5 cm2/Vs, y/x 1.0000
Ly = 2.0 nm, x, y: 836.1, 1091.7 cm2/Vs, y/x 1.3057
Ly = 4.0 nm, x, y: 702.8, 3686.8 cm2/Vs, y/x 5.2460
Ly = 6.0 nm, x, y: 698.6, 10957.5 cm2/Vs, y/x 15.6844
long-length limit, constant coupling, Ly = 2 Lx: y/x 2.4247
same limit, one harmonic: y/x 2.8428
same limit, shortcut: y/x 0.4124
with moving dielectric and cloud x, y: 469.1, 1225.0 cm2/Vs, y/x 2.6112
exponential correlation x, y: 1205.1, 2748.3 cm2/Vs, y/x 2.2806
deformation potential, rough: 12 eV
mass density, rough: 2330 kg/m3
sound speed, rough: 9000 m/s
acoustic-phonon mobility alone: 1691 cm2/Vs
roughness plus acoustic phonons x, y: 499.6, 848.0 cm2/Vs, y/x 1.6974
second subband above first, uniform-field well: 0.1311 eV
primed ladder above first, uniform-field well: 0.1207 eV
electrons outside lowest subband, uniform-field well (low estimate): 11.1 %
mean in-plane kinetic energy: 0.04108 eV
nonparabolicity, rough: 0.5 eV^-1
mass rise from in-plane energy alone, without confinement: 4.11 %
level broadening hbar/tau_out: 0.005697 eV
oxide field: 4.872 MV/cm
finished without a failed check
```
